\section*{$G_0W_0$ with Tamm--Dancoff screening as a frequency-independent eigenvalue problem, part 1}

(Sections cited here and not found follow in the later parts.)

\section{What dimensions and symmetry allow}

In Hartree atomic units, used throughout, a self-energy matrix element $\Sigma_{pq}(z)$ is an energy. In a finite basis of $n$ orbitals it is built from orbital energies $\varepsilon_p$, two-electron integrals and the frequency $z$, all of them energies. Multiplying every one of these by a common factor $s$ multiplies $\Sigma$ by $s$, so $\Sigma$ is homogeneous of degree one. The correlation part $\Sigma^c$ needs at least two interactions, one to leave the one-particle state and one to return to it, and its frequency-dependent part vanishes as $|z|\to\infty$, because an infinitely fast probe leaves the other electrons no time to respond; in the approximation treated here $\Sigma^c$ has no other part (Section~\ref{sec:sos}). The simplest object with these properties is a product of two energies divided by $z$ minus an energy. With real orbitals, assumed from here on, $\Sigma_{pq}=\Sigma_{qp}$. If in addition the poles are simple and real and their residues are positive semidefinite (this is proved for the approximation at hand in Section~\ref{sec:sos}), each residue is a sum of outer products of real vectors, and
\begin{equation}
\Sigma^c(z)=\sum_s \frac{u_s u_s^{T}}{z-d_s}=U\,(z-d)^{-1}U^{T},
\label{eq:form}
\end{equation}
where the vectors $u_s$ are the columns of $U$ and $d$ is the diagonal matrix of pole positions. For $\operatorname{Im}z>0$ the imaginary part is $-\operatorname{Im}z\sum_s u_su_s^T/|z-d_s|^2$, which is negative semidefinite.

Charge conservation says what the label $s$ counts. The Coulomb interaction conserves electron number, so an added electron can only turn into an added electron plus neutral excitations, and a hole into a hole plus neutral excitations. With one electron-hole pair these are the labels two-particle-one-hole (2p1h) and two-hole-one-particle (2h1p).

Equation~\eqref{eq:form} has a symmetry. For any orthogonal matrix $O$ acting on the labels,
\begin{equation}
U(z-d)^{-1}U^T=(UO)\,\bigl(z-O^TdO\bigr)^{-1}(UO)^T ,
\label{eq:gauge}
\end{equation}
since $(z-O^TdO)^{-1}=[O^T(z-d)O]^{-1}=O^T(z-d)^{-1}O$ and $OO^T=1$. The self-energy therefore fixes only the form $V(z-C)^{-1}V^T$, with $C$ real symmetric and both $V$ and $C$ independent of frequency; the basis in which $C$ is written is free. The sum over states is the choice that makes $C$ diagonal. The Bintrim--Berkelbach supermatrix is the choice in which every element of $V$ and $C$ is a bare integral or zero, with a sum of orbital energies added on the diagonal of $C$.

\section{One level coupled to one pole}
\label{sec:two}

Take one orbital of energy $f$ and one pole at $d$ with coupling $u$. The Dyson equation gives $G(z)=[z-f-u^2/(z-d)]^{-1}$. Set beside it the frequency-independent matrix and its resolvent,
\begin{equation}
h=\begin{pmatrix} f&u\\ u&d\end{pmatrix},\qquad
\bigl[(z-h)^{-1}\bigr]_{11}=\frac{z-d}{(z-f)(z-d)-u^2},
\end{equation}
where the second expression is the cofactor over the determinant. Dividing numerator and denominator by $z-d$ gives $G(z)$. The nonlinear equation $E=f+u^2/(E-d)$ has become the eigenvalue problem of $h$:
\begin{equation}
E_\pm=\tfrac12(f+d)\pm\tfrac12\sqrt{(f-d)^2+4u^2}.
\label{eq:Epm}
\end{equation}
Near a root the denominator of $G$ is $(z-E)[1-\Sigma'(E)]$ with $\Sigma'(E)=-u^2/(E-d)^2$, so the residue is $Z=[1+u^2/(E-d)^2]^{-1}$. The second row of the eigenvalue equation, $uy+dx=Ex$, gives $x=uy/(E-d)$, and $x^2+y^2=1$ then gives $y^2=Z$. The residue is the squared orbital component of the eigenvector.

Exact relations and simple limits check this. The determinant polynomial evaluated at $z=d$ gives $(d-E_+)(d-E_-)=-u^2$, so the roots lie on opposite sides of the pole. With $a=E_+-d$ and $E_--d=-u^2/a$ the weights are $Z_+=a^2/(a^2+u^2)$ and $Z_-=u^2/(u^2+a^2)$, which add to one. For $|u|\ll|f-d|$ the square root expands to give a quasiparticle at $f+u^2/(f-d)$ with $Z\approx1-u^2/(f-d)^2$, pushed away from the pole, and a satellite near $d$ with the remaining weight. For $f=d$ the roots are $f\pm|u|$ with $Z=\tfrac12$ each, and neither deserves the name quasiparticle.

\section{Hedin's equations with unit vertex}

Let $x=(\mathbf r,\sigma)$ and let $\phi_p(x)$ be real spin orbitals of a Hartree--Fock (HF) or Kohn--Sham reference with a gap. Indices $i,j,k,l$ are occupied ($o$ of them), $a,b,c,d$ virtual ($v$ of them), $p,q,m$ arbitrary. The integrals are $(pq|rs)=\iint\phi_p\phi_q(x)\,|\mathbf r-\mathbf r'|^{-1}\phi_r\phi_s(x')$ and $\langle pq|rs\rangle=(pr|qs)$; $\mu$ is the midpoint of the gap. With $G(x,x';t)=-i\langle T\psi(x,t)\psi^\dagger(x',0)\rangle$, the reference propagator is
\begin{align}
G_0(x,x';t>0)&=-i\sum_a\phi_a(x)\phi_a(x')e^{-i\varepsilon_at},\\
G_0(x,x';t<0)&=+i\sum_i\phi_i(x)\phi_i(x')e^{-i\varepsilon_it},
\end{align}
the plus sign coming from the exchange of the two fermion operators under time ordering. Hedin's equations with the vertex set to one and $G$ replaced by $G_0$ read
\begin{equation}
\Sigma(1,2)=iG_0(1,2)W(1^+,2),\qquad W=v+v\chi_0W,\qquad \chi_0(1,2)=-iG_0(1,2)G_0(2,1).
\end{equation}
These define $G_0W_0$ and are the starting assumption. Write $W=v+W^c$. The bare part is instantaneous, and the label $1^+$ selects $G_0$ at $t\to0^-$, so $\Sigma^x(x,x')=i\cdot i\sum_i\phi_i(x)\phi_i(x')\,v$, or
\begin{equation}
\Sigma^x_{pq}=-\sum_i(pi|iq).
\end{equation}

For the polarizability put $\rho_{ia}=\phi_i\phi_a$ and $\Delta_{ia}=\varepsilon_a-\varepsilon_i>0$. For $t>0$ the first propagator runs forward and the second backward, and the prefactor is $(-i)(-i)(+i)=-i$; for $t<0$ the roles are exchanged and the prefactor is the same. Hence
\begin{equation}
\chi_0(x,x';t)=-i\sum_{ia}\rho_{ia}(x)\rho_{ia}(x')\,e^{-i\Delta_{ia}|t|}.
\end{equation}
The Fourier transform $\int dt\,e^{i\omega t}$ with a convergence factor $e^{-\eta|t|}$ needs two integrals, valid for any real $\epsilon$:
\begin{align}
\int_0^\infty dt\,e^{i(\omega-\epsilon+i\eta)t}&=\frac{i}{\omega-\epsilon+i\eta},\label{eq:ftp}\\
\int_{-\infty}^0dt\,e^{i(\omega-\epsilon-i\eta)t}&=\frac{-i}{\omega-\epsilon-i\eta}.\label{eq:ftm}
\end{align}
Using the first with $\epsilon=\Delta$ and the second with $\epsilon=-\Delta$, each multiplied by $-i$,
\begin{equation}
\chi_0(\omega)=\sum_{ia}\rho_{ia}(x)\left[\frac1{\omega-\Delta_{ia}+i\eta}-\frac1{\omega+\Delta_{ia}-i\eta}\right]\rho_{ia}(x').
\label{eq:chi0}
\end{equation}
The first term is called resonant, the second antiresonant. The correspondence between $-ie^{-i\Delta|t|}$ and the bracket in \eqref{eq:chi0} holds for any positive energy $\Delta$ and is used again below in the opposite direction.

The static block of the Dyson equation follows from $G^{-1}=G_0^{-1}-(\Sigma^x+\Sigma^c-v^{xc})$, where the reference potential $v^{xc}$ is removed because $G_0^{-1}=z-\varepsilon$ already contains it:
\begin{equation}
G(z)=\bigl[z-F-\Sigma^c(z)\bigr]^{-1},\qquad F=\varepsilon+\Sigma^x-v^{xc}.
\label{eq:dyson}
\end{equation}
The reference orbitals diagonalize $h_{\rm core}+J+v^{xc}$, so $\varepsilon-v^{xc}=h_{\rm core}+J$ and $F=h_{\rm core}+J+\Sigma^x$, the HF Fock matrix built from the reference density. For an HF start $v^{xc}=\Sigma^x$ and $F=\varepsilon$ is diagonal; for any other start it need not be. The program tests $F$ from \eqref{eq:dyson} against the Fock matrix assembled directly from the density. For water on a PBE reference the largest off-diagonal element is $8.6\times10^{-2}$~Ha. The HF value, $10^{-15}$~Ha, only records that $\Sigma^x-v^{xc}$ cancels.

\section{Screening by a single pair}
\label{sec:onepair}

Define the full response by $W^c=v\chi v$. Inserting $W=v+v\chi v$ into $W=v+v\chi_0W$ gives $\chi=\chi_0+\chi_0v\chi$. Suppose one pair density $\rho$ with energy $\Delta$ and self-interaction $K=(\rho|\rho)$ is present. Then $\chi_0=\rho\,\Pi_0\,\rho$ with $\Pi_0=2\Delta/(\omega^2-\Delta^2)$, the sum of the two terms in \eqref{eq:chi0} at $\eta=0$. The ansatz $\chi=\rho\,\Pi\,\rho$ gives $\Pi=\Pi_0+\Pi_0K\Pi$, so
\begin{equation}
\Pi_{\rm RPA}=\frac{\Pi_0}{1-K\Pi_0}=\frac{2\Delta}{\omega^2-\Delta(\Delta+2K)}
=\frac{\Delta}{\Omega_R}\left[\frac1{\omega-\Omega_R}-\frac1{\omega+\Omega_R}\right],
\end{equation}
with $\Omega_R^2=\Delta(\Delta+2K)$. This is the direct random-phase approximation (RPA).

The series $\Pi_0+\Pi_0K\Pi_0+\dots$ with $\Pi_0=g_++g_-$, $g_+=(\omega-\Delta)^{-1}$, $g_-=-(\omega+\Delta)^{-1}$, contains chains of $g_+$ alone, chains of $g_-$ alone, and mixed chains. The Tamm--Dancoff approximation (TDA) drops the mixed chains. The pure chains are geometric series with sums $(g_\pm^{-1}-K)^{-1}$, so with $A=\Delta+K$
\begin{equation}
\Pi_{\rm TDA}=\frac1{\omega-A}-\frac1{\omega+A}=\frac{2A}{\omega^2-A^2}.
\end{equation}
As $K\to0$ both reduce to $\Pi_0$. To first order in $K$ the poles agree, $\Omega_R=\Delta+K-K^2/2\Delta+\dots$, but the residues do not: $\Delta/\Omega_R=1-K/\Delta+\dots$ against exactly one. At $\omega=0$ the values are $-2/(\Delta+2K)$ and $-2/(\Delta+K)$, so for $K>0$ the TDA screens more strongly. At large $\omega$ the RPA keeps the coefficient $2\Delta/\omega^2$ of $\Pi_0$, while the TDA changes it to $2(\Delta+K)/\omega^2$. The unit residue is the property that makes the supermatrix simple.

\section{Screening by many pairs}
\label{sec:many}

Let $I=(ia)$ run over the $ov$ pairs, let $\Delta$ be the diagonal matrix of pair energies and $K_{ia,jb}=(ia|jb)$. Double the index so that the resonant and antiresonant terms are separate: $g=\operatorname{diag}(g_+,g_-)$, both halves carrying the same densities. Writing $\chi=\sum\rho\,L\,\rho$ over the doubled index, $\chi=\chi_0+\chi_0v\chi$ is satisfied when $L=g+g\mathcal KL$, where all four blocks of $\mathcal K$ equal $K$. Thus $L^{-1}=g^{-1}-\mathcal K$, and since $g^{-1}=\operatorname{diag}(\omega-\Delta,-\omega-\Delta)$,
\begin{equation}
L=-\begin{pmatrix}A-\omega&B\\ B&A+\omega\end{pmatrix}^{-1},\qquad A=\Delta+K,\quad B=K.
\label{eq:block}
\end{equation}
Because the densities of the two halves coincide, only the sum of the four blocks of $L$ is needed; call it $\Pi$. With $\mathcal V_{pm,I}=(pm|jb)$ for $I=(jb)$,
\begin{equation}
W^c_{pm,qm'}(\omega)=\iint\phi_p\phi_m(x)\,W^c(x,x';\omega)\,\phi_q\phi_{m'}(x')=\bigl[\mathcal V\,\Pi(\omega)\,\mathcal V^T\bigr]_{pm,qm'}.
\end{equation}
Summing the blocks of $L=g+g\mathcal KL$ gives $\Pi=\Pi_0+\Pi_0K\Pi$, now a matrix equation, with solution $\Pi^{-1}=\Pi_0^{-1}-K$. On the imaginary axis $\omega=i\nu$ one has $\Pi_0^{-1}=-\tfrac12(\Delta+\nu^2\Delta^{-1})$, so
\begin{equation}
\Pi_{\rm RPA}(i\nu)=-2\bigl[\Delta+2K+\nu^2\Delta^{-1}\bigr]^{-1}
=-2\Delta^{1/2}\bigl[S+\nu^2\bigr]^{-1}\Delta^{1/2},
\label{eq:pirpa}
\end{equation}
with $S=\Delta^{1/2}(\Delta+2K)\Delta^{1/2}$; the second form follows by writing the bracket as $\Delta^{-1/2}(S+\nu^2)\Delta^{-1/2}$.

The TDA sets $B=0$ in \eqref{eq:block}, which removes the mixed chains:
\begin{equation}
\Pi_{\rm TDA}(\omega)=(\omega-A)^{-1}-(\omega+A)^{-1}
=\sum_\nu X^\nu\left[\frac1{\omega-\Omega_\nu}-\frac1{\omega+\Omega_\nu}\right]X^{\nu T},
\label{eq:pitda}
\end{equation}
where $AX^\nu=\Omega_\nu X^\nu$ and the eigenvectors form an orthogonal matrix $X$. This is the direct TDA: $A$ has no exchange term $-(ij|ab)$, because none arises from $\chi_0v\chi$. The resulting $W$ is a truncation and does not solve $W=v+v\chi_0W$. The program tests both statements by solving that equation as a linear system over all orbital pairs at $\omega=0.3i$~Ha. For water on HF the block form with $B$ agrees with the solution to $1.2\times10^{-15}$~Ha in the largest element, and the form with $B=0$ deviates by $0.37$~Ha in absolute value; on PBE the deviation is $0.59$~Ha.

The matrix $K$ is positive semidefinite. For a real vector $x$ and $\rho_x=\sum_Ix_I\rho_I$ summed over spin, $x^TKx=\int d^3k\,(2\pi)^{-3}(4\pi/k^2)|\tilde\rho_x(\mathbf k)|^2\ge0$. For the normalized lowest eigenvector this gives $\Omega_{\min}=x^T\Delta x+x^TKx\ge\min\Delta$, the reference gap. For a closed shell the triplet combinations of pairs have $\rho_x=0$, so they feel no $K$ and do not couple to $W^c$; the lowest of them sits exactly at the gap. The program works with spatial orbitals and keeps only the singlet combinations, for which it tests the bound; on HF the lowest singlet eigenvalue is $0.7283$~Ha against a gap of $0.7044$~Ha. All $\Omega_\nu$ are positive, and \eqref{eq:pitda} has the same time-ordered structure as \eqref{eq:chi0}.

The over-screening seen for one pair survives at zero frequency: $\Delta+2K\ge\Delta+K>0$ as quadratic forms implies $(\Delta+2K)^{-1}\le(\Delta+K)^{-1}$ (conjugate with $(\Delta+K)^{-1/2}$; a matrix with eigenvalues at least one has an inverse with eigenvalues at most one), so $-\Pi_{\rm TDA}(0)\ge-\Pi_{\rm RPA}(0)$.

\section{The sum over states}
\label{sec:sos}

Define $M^\nu_{pm}=\sum_{jb}(pm|jb)X^\nu_{jb}$. Since $\Omega_\nu>0$, the correspondence noted after \eqref{eq:chi0} turns \eqref{eq:pitda} into $W^c_{pm,qm}(t)=-i\sum_\nu M^\nu_{pm}M^\nu_{qm}e^{-i\Omega_\nu|t|}$. The self-energy is a plain product in time. Taking the matrix element between $\phi_p(x)$ and $\phi_q(x')$ joins the orbital $\phi_m$ of $G_0$ to $p$ at $x$ and to $q$ at $x'$:
\begin{align}
\Sigma^c_{pq}(t>0)&=i(-i)(-i)\sum_{a\nu}M^\nu_{pa}M^\nu_{qa}\,e^{-i(\varepsilon_a+\Omega_\nu)t},\\
\Sigma^c_{pq}(t<0)&=i(+i)(-i)\sum_{i\nu}M^\nu_{pi}M^\nu_{qi}\,e^{-i(\varepsilon_i-\Omega_\nu)t}.
\end{align}
The prefactors are $-i$ and $+i$. Multiplied by the $i$ of \eqref{eq:ftp} and the $-i$ of \eqref{eq:ftm}, both give $+1$:
\begin{equation}
\Sigma^c_{pq}(z)=\sum_{i\nu}\frac{M^\nu_{pi}M^\nu_{qi}}{z-\varepsilon_i+\Omega_\nu}+\sum_{a\nu}\frac{M^\nu_{pa}M^\nu_{qa}}{z-\varepsilon_a-\Omega_\nu},
\label{eq:sos}
\end{equation}
with $z=\omega-i\eta$ in the first sum and $z=\omega+i\eta$ in the second. This is the form \eqref{eq:form}, with real simple poles and residues that are outer products. Hole poles lie at least one gap below the highest occupied level and particle poles at least one gap above the lowest virtual level. For $\omega>\mu$ the hole terms are regular and the sign of $\eta$ in them is immaterial, and conversely for $\omega<\mu$, so the time-ordered function is the single rational function \eqref{eq:sos} evaluated at $z=\omega+i\eta\operatorname{sgn}(\omega-\mu)$. From here on $z$ is a free complex variable.

An independent road to \eqref{eq:sos} uses no eigenvectors. A product in time is a convolution in frequency, and $W^c$ is even, so $\Sigma^c(\omega)=(i/2\pi)\int d\omega'\,G_0(\omega+\omega')W^c(\omega')$. For real $\omega$ in the gap, the poles in $\omega'$ lie at $\varepsilon_a-\omega-i\eta$ and $\Omega-i\eta$ (fourth quadrant) and at $\varepsilon_i-\omega+i\eta$ and $-\Omega+i\eta$ (second quadrant). The contour can be turned counterclockwise onto the imaginary axis through the empty first and third quadrants, the arcs vanishing because the integrand falls as $|\omega'|^{-3}$. With $\omega'=i\nu$, $d\omega'=i\,d\nu$ and $i\cdot i=-1$,
\begin{equation}
\Sigma^c_{pq}(z)=-\frac1{2\pi}\int_{-\infty}^\infty d\nu\sum_m\frac{W^c_{pm,qm}(i\nu)}{z+i\nu-\varepsilon_m}.
\label{eq:quad}
\end{equation}
The denominators do not vanish while $\operatorname{Re}z$ is in the gap, so the right side is analytic in that strip and continues $\Sigma^c$ to it. Inserting $W^c(i\nu)=-\sum MM\,2\Omega/(\nu^2+\Omega^2)$ reproduces \eqref{eq:sos}. The factor $1/(z-\varepsilon_m+i\nu)$ has its pole at $\nu=i(z-\varepsilon_m)$, whose imaginary part is $\operatorname{Re}(z-\varepsilon_m)$. For virtual $m$ this is negative; closing above picks $\nu=i\Omega$, where $2\Omega/(\nu^2+\Omega^2)$ has residue $1/i$, and the result is $(2\pi i/2\pi)(1/i)/(z-\varepsilon_m-\Omega)$. For occupied $m$ the pole is above; closing below, clockwise, picks $\nu=-i\Omega$ with residue $-1/i$, and the result is $(-2\pi i/2\pi)(-1/i)/(z-\varepsilon_m+\Omega)$.

The program evaluates \eqref{eq:quad} by quadrature, with $W^c$ obtained from the matrix inverse \eqref{eq:block} at $B=0$, and tests it against \eqref{eq:sos} for the whole matrix at $z=\mu+0.3i$~Ha. The diagonal element of the highest occupied orbital (HOMO) on HF is $0.0628903-0.0139773i$~Ha, with the negative imaginary part required by \eqref{eq:form}, and the largest deviation over all elements is $6\times10^{-16}$~Ha.

The RPA has the same form. With $S=Z_S\,\Omega_R^2Z_S^T$, equation \eqref{eq:pirpa} becomes $-\sum_\kappa T^\kappa\,2\Omega_{R\kappa}(\nu^2+\Omega_{R\kappa}^2)^{-1}T^{\kappa T}$ with $T=\Delta^{1/2}Z_S\Omega_R^{-1/2}$, so \eqref{eq:sos} holds with $X\to T$. The program tests this version against the quadrature with $B=K$, and it supplies the RPA energies quoted for comparison.

The correlation self-energy of $G_0W_0$ with TDA screening is now the explicit pole sum \eqref{eq:sos}, checked against a quadrature that uses no eigenvectors. It remains to undo the diagonalization of $A$ and to turn the Dyson equation into the eigenvalue problem of a frequency-independent matrix.
